# When Trapped Positive Charge Leaves a Dielectric Without a Steady Current: a numerical check

```python
"""
Result under test: with trapped positive charge proportional to current and
current exponential in that charge, steady states obey x = a exp(x), which has
no real solution for a > 1/e.
x: trapped charge / charge that raises the current e-fold (sigma_1)
a: feedback strength = yield * lifetime * initial current / sigma_1
F: cathode field before charging; b: tunnelling exponent; s = d ln J / d ln F
Internal units are atomic units; printed units are engineering units.
The example is a Ta liner injecting into a silica-like film, rough parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

EV = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius')
NM = BOHR * 1e9
SEC = sc.value('atomic unit of time')
MVCM = sc.value('atomic unit of electric field') * 1e-8
UCCM2 = sc.e / BOHR**2 * 100
ACM2 = sc.e / (SEC * BOHR**2) * 1e-4
PER_CM2 = 1e-4 / BOHR**2

# Rough, round model parameters
barrier_ev, mass, kappa, kappa_optical = 3.3, 0.4, 4.0, 2.1
thickness_nm, depth_nm = 100.0, 6.0
yield_h, lifetime_s, temperature = 0.01, 100.0, 380.0
trap_density_cm2, capture_cm2, heat_conductivity = 5e12, 1e-15, 1.4

phi = barrier_ev / EV
L, d = thickness_nm / NM, depth_nm / NM
tau = lifetime_s / SEC
kT = sc.k * temperature / sc.e / EV
eps = kappa / (4 * np.pi)
C = eps / (1 - d / L)
image = 1 / (4 * kappa_optical)


def gauss(lo, hi, n):
    z, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (z + 1) / 2, w * (hi - lo) / 2


def exponent(F):
    return 4 * np.sqrt(2 * mass) * phi**1.5 / (3 * F)


def closed_current(F):
    return F**2 / (16 * np.pi**2 * mass * phi) * np.exp(-exponent(F))


def summed_current(F, heat=0.0, q=0.0, n_energy=240, n_path=60):
    """WKB action by quadrature, summed over the electrons of the metal."""
    w, weight = gauss(-1.2 / EV if heat else 0.0, 2.0 / EV, n_energy)
    H = (phi + w)[:, None]
    root = np.sqrt(H**2 - 4 * F * q)
    x1, x2 = (H - root) / (2 * F), (H + root) / (2 * F)
    th, tw = gauss(0, np.pi / 2, n_path)
    x = x1 + (x2 - x1) * np.sin(th)**2
    k = np.sqrt(2 * mass * np.maximum(H - F * x - q / x, 0))
    action = (k * (x2 - x1) * np.sin(2 * th)) @ tw
    supply = heat * np.logaddexp(0, w / heat) if heat else w
    return np.sum(weight * supply * np.exp(-2 * action)) / (2 * np.pi**2)


def slope(current, F, h=1e-4):
    up, down = current(F * (1 + h)), current(F * (1 - h))
    return np.log(up / down) / np.log((1 + h) / (1 - h))


def feedback(F, current=closed_current):
    return slope(current, F) * yield_h * tau * current(F) / (C * F)


def threshold(target, current=closed_current):
    """Field at which the linearised feedback strength equals the target."""
    g = lambda f: np.log(feedback(f / MVCM, current) / target)
    return brentq(g, 5, 10) / MVCM


def direct_threshold(current, sigma_max=np.inf):
    """Field at which the low steady state vanishes, no linearisation."""
    def gap(f):
        F = f / MVCM
        def neg_log_need(u):
            sig = C * F * u
            return -np.log(sig / (current(F * (1 + u)) * (1 - sig / sigma_max)))
        best = minimize_scalar(neg_log_need, bounds=(1e-3, 0.08),
                               method='bounded', options={'xatol': 1e-7})
        return np.log(yield_h * tau) + best.fun
    return brentq(gap, 5, 10) / MVCM


def runaway_time(a, top=40.0):
    """Time in lifetimes from x = 0 to runaway, exponential law without saturation."""
    f = lambda y: 1 / (np.expm1(y) - y + (a * np.e - 1) * np.exp(y))
    edges = [-1, -.1, -.01, -.001, 0, .001, .01, .1, 1, 5]
    edges = [e for e in edges if e < top - 1] + [top - 1]
    return sum(quad(f, p, q, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
               for p, q in zip(edges[:-1], edges[1:]))


def evolve(rate, start, end, ceiling):
    """Integrate in units of the lifetime; stop if the ceiling is reached."""
    hit = lambda t, y: y[0] - ceiling
    hit.terminal = True
    return solve_ivp(lambda t, y: [rate(y[0])], (0, end), [start],
                     events=hit, rtol=1e-9, atol=1e-11, method='LSODA')


def sign_changes(values):
    return int(np.sum(values[1:] * values[:-1] < 0))


# Existence: direct root counts and direct minimisation
grid = np.linspace(-5, 8, 5002)
for a, count in ((0.2, 2), (0.36, 2), (0.37, 0), (1.0, 0)):
    assert sign_changes(a * np.exp(grid) - grid) == count
    low = minimize_scalar(lambda x: a * np.exp(x) - x, bounds=(-5, 8),
                          method='bounded', options={'xatol': 1e-9})
    assert abs(low.fun - (1 + np.log(a))) < 1e-8

# Branches, stability and amplified response
low_state = lambda a: -lambertw(-a, 0).real
high_state = lambda a: -lambertw(-a, -1).real
rate03 = lambda x: 0.3 * np.exp(x) - x
for start in (0.0, high_state(0.3) - 0.01):
    run = evolve(rate03, start, 80, 12)
    assert run.status == 0 and abs(run.y[0, -1] - low_state(0.3)) < 1e-6
assert evolve(rate03, high_state(0.3) + 0.01, 80, 12).status == 1
root = lambda a: brentq(lambda x: a * np.exp(x) - x, 0, 1)
h = 1e-4
response = 1 + (root(0.3 * np.exp(h)) - root(0.3 * np.exp(-h))) / (2 * h)
assert abs(response - 1 / (1 - low_state(0.3))) < 1e-5

# Runaway time: time stepping and both limits
run = evolve(lambda x: 0.5 * np.exp(x) - x, 0, 80, 10)
assert abs(run.t_events[0][0] - runaway_time(0.5, 10)) < 1e-5
for delta in (1e-4, 1e-6):
    ratio = runaway_time((1 + delta) / np.e) / (np.pi * np.sqrt(2 / delta))
    assert abs(ratio - 1) < 3 * np.sqrt(delta)
assert abs(runaway_time(20) - (1 / 20 + 1 / 1600)) < 0.1 / 20**3

# Electrostatics: finite-difference Poisson equation with a slab of charge
cells = 1000
step, volt, sheet = L / cells, 7.0 / MVCM * L, 1e-4
source = np.zeros(cells - 1)
source[39:80] = -sheet / 41 / eps * step
source[-1] -= volt
band = np.ones((3, cells - 1))
band[1] = -2
pot = solve_banded((1, 1), band, source)
assert abs((pot[0] / step - volt / L) / (sheet / C) - 1) < 1e-6
bulk_drop = volt / L - (volt - pot[-1]) / step
assert abs(bulk_drop / (sheet * d / (eps * L)) - 1) < 1e-6

# Injection law against the explicit sum, and its slope
for f in (6.0, 7.5, 9.0):
    F = f / MVCM
    b = exponent(F)
    assert abs(summed_current(F) / closed_current(F) - (1 - 1 / b)) < 3 / b**2
    assert abs(slope(summed_current, F) - (b + 2)) < 2 / b

# Threshold of the example
Fc = threshold(1 / np.e)
b, s = exponent(Fc), slope(closed_current, Fc)
J0 = closed_current(Fc)
sigma1 = C * Fc / s
assert phi / Fc < d

# Curved injection law: direct fold against the closed condition
F_curve = direct_threshold(closed_current)
bc = exponent(F_curve)
u = (np.sqrt(bc**2 + 4) - bc) / 2
a_curve = (bc + 2) * u / ((1 + u)**2 * np.exp(bc * u / (1 + u)))
assert abs(feedback(F_curve) / a_curve - 1) < 1e-5
for scale, status in ((0.995, 0), (1.005, 1)):
    F = F_curve * scale
    rate = lambda y: yield_h * tau * closed_current(F * (1 + y)) / (C * F) - y
    assert evolve(rate, 0, 80, 0.3).status == status

# Saturation by trap filling and by capture of injected electrons
sigma_traps = trap_density_cm2 / PER_CM2
capture = capture_cm2 * PER_CM2
sigma_max = 1 / (1 / sigma_traps + capture / yield_h)
X = sigma_max / sigma1
assert X > 4
x_sat = (X - np.sqrt(X**2 - 4 * X)) / 2
a_sat = x_sat * np.exp(-x_sat) / (1 - x_sat / X)
saturated = lambda x, a, m: x - a * np.exp(x) * (1 - x / m)
fine = np.linspace(0, X, 20002)
assert sign_changes(saturated(fine, 0.99 * a_sat, X)) == 3
assert sign_changes(saturated(fine, 1.01 * a_sat, X)) == 1
for a in np.geomspace(0.05, 5, 60):
    assert sign_changes(saturated(np.linspace(0, 3.9, 20002), a, 3.9)) == 1
x_jump = brentq(saturated, 2, X, args=(1.01 * a_sat, X))
capture_limit = yield_h * (1 / (4 * sigma1) - 1 / sigma_traps) / PER_CM2
F_sat = threshold(a_sat)

# Image force and temperature
with_image = lambda F: summed_current(F, 0, image)
with_heat = lambda F: summed_current(F, kT, 0)
with_both = lambda F: summed_current(F, kT, image)
bare = summed_current(Fc)
F_image, F_heat = threshold(1 / np.e, with_image), threshold(1 / np.e, with_heat)
F_all = direct_threshold(with_both, sigma_max)
assert phi / F_all < d
mesh_shift = summed_current(Fc, kT, image, 480, 120) / with_both(Fc) - 1
assert abs(mesh_shift) < 1e-5


# Discrete charges: first-order exponent change due to one charge at lateral distance r
def one_charge(r):
    th, tw = gauss(0, np.pi / 2, 80)
    x = phi / Fc * np.sin(th)**2
    r2 = np.asarray(r)[:, None]**2
    pot1 = (1 / np.sqrt(r2 + (d - x)**2) - 1 / np.sqrt(r2 + (d + x)**2)) / kappa
    return (np.sqrt(2 * mass / phi) * 2 * phi / Fc * np.sin(th) * pot1) @ tw


al, aw = gauss(0, np.pi / 2, 200)
r = d * np.tan(al)
area = 2 * np.pi * r * d / np.cos(al)**2 * aw
linear = np.sum(area * one_charge(r))
assert abs(linear / (b / (eps * Fc)) - 1) < 1e-4
grain = np.sum(area * np.expm1(one_charge(r))) / linear
R = 60 / NM
rr, rw = gauss(0, R, 200)
predicted = np.exp(sigma1 * np.sum(2 * np.pi * rr * rw * np.expm1(one_charge(rr))))
rng = np.random.default_rng(7)
samples = 20000
counts = rng.poisson(sigma1 * np.pi * R**2, samples)
radii = R * np.sqrt(rng.random(counts.sum()))
table = np.linspace(0, R, 3000)
gain = np.interp(radii, table, one_charge(table))
total = np.bincount(np.repeat(np.arange(samples), counts), gain, samples)
sampled = np.mean(np.exp(total))
assert abs(sampled / predicted - 1) < 0.03  # sampling noise below one percent
F_grain = threshold(1 / np.e / grain)
F_yield = threshold(10 / np.e)

# Heating in the high state, all power crossing the whole film
J_high = J0 * np.exp(x_jump) * ACM2 * 1e4
heating = J_high * Fc * MVCM * 1e8 * (thickness_nm * 1e-9)**2 / heat_conductivity

print(f"barrier {barrier_ev} eV, tunnelling mass {mass} electron masses")
print(f"permittivity: static {kappa}, optical {kappa_optical}")
print(f"film {thickness_nm:.0f} nm, charge depth {depth_nm:.0f} nm")
print(f"hole yield {yield_h}, hole lifetime {lifetime_s:.0f} s")
print(f"temperature of use {temperature:.0f} K")
print(f"trap density {trap_density_cm2:.1e} /cm2")
print(f"electron capture cross-section {capture_cm2:.1e} cm2")
print(f"heat conductivity {heat_conductivity} W/(m K)")
print(f"critical feedback 1/e = {1 / np.e:.5f}")
print(f"a=0.3: low root {low_state(.3):.4f}, high root {high_state(.3):.4f}")
print(f"threshold field {Fc * MVCM:.3f} MV/cm = {Fc:.4e} atomic units")
print(f"threshold voltage {Fc * MVCM * thickness_nm / 10:.1f} V")
print(f"exponent b {b:.2f}, slope s {s:.2f}")
print(f"initial current at threshold {J0 * ACM2:.3e} A/cm2")
print(f"steady current at the fold {np.e * J0 * ACM2:.3e} A/cm2")
print(f"charge at the fold {sigma1 * UCCM2:.4f} uC/cm2")
print(f"hole density at the fold {sigma1 * PER_CM2:.3e} /cm2")
print(f"cathode field rise at the fold {Fc / s * MVCM:.3f} MV/cm")
print(f"bulk field drop {sigma1 * d / (eps * L) * MVCM:.4f} MV/cm")
print(f"tunnelling distance {phi / Fc * NM:.2f} nm")
for off in (-0.3, -0.1, -0.02):
    a = feedback(Fc + off / MVCM)
    x = low_state(a)
    print(f"{off:+.2f} MV/cm: a {a:.4f}, x {x:.4f}, J/J0 {np.exp(x):.3f}, "
          f"dlnJ/dlna {1 / (1 - x):.2f}")
for off in (0.02, 0.1, 0.3, 1.0):
    a = feedback(Fc + off / MVCM)
    print(f"{off:+.2f} MV/cm: a {a:.4f}, runaway {lifetime_s * runaway_time(a):.1f} s,"
          f" high-field law {lifetime_s / a:.1f} s")
print("threshold field with one neglected effect restored:")
print(f"  curved injection law {F_curve * MVCM:.3f} MV/cm, a_c {a_curve:.4f}")
print(f"  saturation {F_sat * MVCM:.3f} MV/cm, a_c {a_sat:.4f}")
print(f"  image force {F_image * MVCM:.3f} MV/cm")
print(f"  temperature {F_heat * MVCM:.3f} MV/cm")
print(f"  discrete charges {F_grain * MVCM:.3f} MV/cm")
print(f"  first four together {F_all * MVCM:.3f} MV/cm")
print(f"threshold with a tenth of the yield, without saturation {F_yield * MVCM:.3f} MV/cm")
print(f"image force multiplies current by {with_image(Fc) / bare:.2f}")
print(f"temperature multiplies current by {with_heat(Fc) / bare:.2f}")
print(f"discreteness multiplies slope by {grain:.3f}")
print(f"mean current gain: sampled {sampled:.3f}, formula {predicted:.3f}")
print(f"saturation X {X:.2f}, fold at x {x_sat:.3f}")
print(f"high state 1% above that fold (exponential law): x {x_jump:.2f}, J/J0 {np.exp(x_jump):.0f}")
print(f"largest capture cross-section with a fold (exponential law, charge scale held fixed) {capture_limit:.2e} cm2")
print(f"upper estimate of heating in the high state {heating:.1e} K")
print(f"current shift on doubling quadrature {mesh_shift:.1e} (relative)")
print("no test failed")
```

It prints:

```
barrier 3.3 eV, tunnelling mass 0.4 electron masses
permittivity: static 4.0, optical 2.1
film 100 nm, charge depth 6 nm
hole yield 0.01, hole lifetime 100 s
temperature of use 380 K
trap density 5.0e+12 /cm2
electron capture cross-section 1.0e-15 cm2
heat conductivity 1.4 W/(m K)
critical feedback 1/e = 0.36788
a=0.3: low root 0.4894, high root 1.7813
threshold field 7.321 MV/cm = 1.4238e-03 atomic units
threshold voltage 73.2 V
exponent b 35.37, slope s 37.37
initial current at threshold 2.715e-08 A/cm2
steady current at the fold 7.381e-08 A/cm2
charge at the fold 0.0738 uC/cm2
hole density at the fold 4.607e+11 /cm2
cathode field rise at the fold 0.196 MV/cm
bulk field drop 0.0125 MV/cm
tunnelling distance 4.51 nm
-0.30 MV/cm: a 0.0810, x 0.0885, J/J0 1.092, dlnJ/dlna 1.10
-0.10 MV/cm: a 0.2252, x 0.3058, J/J0 1.358, dlnJ/dlna 1.44
-0.02 MV/cm: a 0.3339, x 0.6216, J/J0 1.862, dlnJ/dlna 2.64
+0.02 MV/cm: a 0.4052, runaway 1103.9 s, high-field law 246.8 s
+0.10 MV/cm: a 0.5930, runaway 318.8 s, high-field law 168.6 s
+0.30 MV/cm: a 1.4838, runaway 81.6 s, high-field law 67.4 s
+1.00 MV/cm: a 26.0040, runaway 3.9 s, high-field law 3.8 s
threshold field with one neglected effect restored:
  curved injection law 7.327 MV/cm, a_c 0.3779
  saturation 7.355 MV/cm, a_c 0.4333
  image force 6.841 MV/cm
  temperature 7.226 MV/cm
  discrete charges 7.282 MV/cm
  first four together 6.766 MV/cm
threshold with a tenth of the yield, without saturation 7.830 MV/cm
image force multiplies current by 12.19
temperature multiplies current by 1.67
discreteness multiplies slope by 1.211
mean current gain: sampled 3.039, formula 3.064
saturation X 7.24, fold at x 1.199
high state 1% above that fold (exponential law): x 7.14, J/J0 1264
largest capture cross-section with a fold (exponential law, charge scale held fixed) 3.43e-15 cm2
upper estimate of heating in the high state 1.8e-06 K
current shift on doubling quadrature 6.2e-14 (relative)
no test failed
```
